# Why a perfect channel has two-terminal resistance but no four-terminal resistance

**Question.** A narrow conducting channel transmits every electron that enters it. Measured through its two end contacts, it has a resistance near 12.9 kΩ. Two ideal voltage probes placed on the channel itself find no voltage between them while the same current flows. How can both be true, and where is the 12.9 kΩ?

**Answer.** The two measurements compare different things. The end contacts are reservoirs, each with its own electrochemical potential. A probe on the channel reports an average over the electrons passing it, and in a perfect channel that average is the same everywhere.

## What fills the channel

Take one subband, occupied by both spins, between two large reservoirs. Their potentials, written as electron energies, are $\mu_1$ on the left and $\mu_2$ on the right, with $\mu_1-\mu_2=eV>0$. The contacts are reflectionless: an electron reaching the end of the channel enters the reservoir with certainty. Every right mover therefore came from the left reservoir and every left mover from the right one.

Without backscattering, right movers keep the potential $\mu_1$ and left movers keep $\mu_2$ along the whole channel. Their mean, $(\mu_1+\mu_2)/2$, does not change with position. From the left reservoir to the channel the mean potential falls by $eV/2$, and from the channel to the right reservoir it falls by $eV/2$ again. The resistance belongs to these two transitions.

## The two-terminal resistance

Let $I$ be the size of the current. An interval $dk$ contains $2\,dk/2\pi$ states per unit length, where the 2 counts spin, and each electron moves with velocity $v$. With Fermi functions $f_1$ and $f_2$ for the reservoirs,

$$I=2e\int_0^\infty \frac{dk}{2\pi}\,v\,(f_1-f_2).$$

Since $v=(1/\hbar)\,dE/dk$, we have $v\,dk=dE/\hbar$. The velocity cancels: fast electrons carry more current each, but there are fewer of them per unit energy. Hence

$$I=\frac{2e}{h}\int (f_1-f_2)\,dE .$$

Raising $\mu$ by $d\mu$ raises $\int f\,dE$ by $d\mu$, provided the bottom of the subband lies many $k_BT$ below $\mu$ and stays full. The integral is then $\mu_1-\mu_2=eV$, so

$$I=\frac{2e^2}{h}V,\qquad R_0=\frac{V}{I}=\frac{h}{2e^2}.$$

The effective mass and the length have dropped out.

The heat appears in the reservoirs. An electron arriving on the right at energy $E$ releases $E-\mu_2$ as it relaxes, so the heating power there is

$$P_2=\frac{2}{h}\int (E-\mu_2)(f_1-f_2)\,dE .$$

Because $-\partial f/\partial E$ is symmetric about $\mu$, the derivative of $\int E f\,dE$ with respect to $\mu$ is $\mu$. At equal temperatures, therefore, $\int E(f_1-f_2)\,dE=(\mu_1^2-\mu_2^2)/2$, and

$$P_2=\frac{2}{h}\left[\frac{\mu_1+\mu_2}{2}-\mu_2\right]eV=\frac{e^2V^2}{h}=\frac{IV}{2}.$$

The other half is released on the left, where electrons are removed from below $\mu_1$. None is released in the channel. This alone does not locate the resistance: with an elastic barrier in the channel, all of $IV$ is still released in the reservoirs.

## What a voltage probe reads

An ideal voltmeter draws no current, so the potential $\mu_A$ of probe A adjusts until its net current vanishes. Let $T_{A1}$ and $T_{A2}$ be the probabilities that electrons from the left and right reservoirs enter the probe. For a weak probe and to first order in the bias,

$$T_{A1}(\mu_A-\mu_1)+T_{A2}(\mu_A-\mu_2)=0
\;\Rightarrow\;
\mu_A=\frac{T_{A1}\mu_1+T_{A2}\mu_2}{T_{A1}+T_{A2}} .$$

The two probabilities are equal here for a reason. Without a magnetic field or magnetic probes, and neglecting spin-orbit coupling, the Hamiltonian is real. The wave $\psi_1$ from the left is not reflected, so its complex conjugate is an unreflected wave from the right, which is $\psi_2$. A probe state couples through an overlap $\int w\psi\,dx$ with real $w$, and

$$\left|\int w\,\psi_1^*\,dx\right|^2=\left|\int w\,\psi_1\,dx\right|^2 .$$

Thus $T_{A1}=T_{A2}$ and $\mu_A=(\mu_1+\mu_2)/2$. Probe B gives the same value, so

$$R_4=\frac{\mu_A-\mu_B}{eI}=0 .$$

This is a linear-response result. At finite bias a probe whose coupling $T_A$ depends on energy sits about $(eV)^2\langle T_A'\rangle/8\langle T_A\rangle$ from the midpoint, with averages weighted by $-\partial f/\partial E$. Identical probes still agree, but unlike probes do not. In the GaAs wire below, at 0.10 mV and 4.2 K, a probe behind a tunnel barrier 20 to 30 nm thick and 10 meV above the Fermi level differs from a point probe by about 45 to 65 Ω, and by a tenth of that at 0.01 mV.

If $w$ is complex, as a magnetic field permits, the argument fails. In a lattice calculation, a probe touching two points a quarter wavelength apart with a relative phase of 90° responded to left movers alone and read $\mu_2$. Paired with an ordinary probe, it would show a voltage of size $V/2$ across a perfect channel.

## How weak must the probe be?

Let $g$ be the lowest-order probability that a passing electron enters a point probe. Model the probe as a purely absorbing potential $-i(\hbar v g/2)\,\delta(x-x_j)$, acting on electrons of a single energy. The one-dimensional Green function is $e^{ik|x-x'|}/(i\hbar v)$, so to first order each probe adds $-(g/2)\,e^{ik|x-x_j|}\psi(x_j)$ to the wave.

Put A at $x=0$ and B at $x=d$. At A, the waves from the left and right become

$$\psi_1(0)=1-\frac g2\left(1+e^{2ikd}\right),\qquad \psi_2(0)=1-\frac g2(1+1).$$

Squaring and keeping first-order corrections,

$$T_{A1}=g[1-g(1+\cos 2kd)],\qquad T_{A2}=g[1-2g].$$

Measure energies from the midpoint, so $\mu_{1,2}=\pm eV/2$. Exchange between the probes has probability $g^2$ and affects $\mu_A$ only at higher order, because $\mu_B$ is itself of order $g$. Then

$$\mu_A=\frac{T_{A1}-T_{A2}}{T_{A1}+T_{A2}}\,\frac{eV}{2}
=\frac{g^2(1-\cos2kd)}{2g}\,\frac{eV}{2}
=\frac g2\sin^2(kd)\,eV .$$

Mirror symmetry gives $\mu_B=-\mu_A$, and therefore

$$R_4=R_0\,g\sin^2(kd)+O(g^2).$$

A probe can also shift the local potential. A real part $(\hbar v a/2)\,\delta(x-x_j)$ adds $R_0(a/2)\sin 2kd$ to $R_4$, a first-order term of either sign.

The probes also disturb the two-terminal value. The amplitude past both is $1-g$, so direct transmission is $1-2g$. The probes re-emit what they absorb, from potentials near the midpoint, which adds $2g\cdot eV/2=g\,eV$ to the flow. The total is $(1-g)eV$ instead of $eV$, so $R_2=R_0(1+g)$ to first order.

For strong probes, consider the incoherent limit. Each probe absorbs a fraction $\varepsilon$ and re-emits half in each direction. Between the probes, let right and left movers have potentials $m$ and $-m$. At probe A,

$$m=\left(1-\frac\varepsilon2\right)\frac{eV}{2}+\frac\varepsilon2(-m)
\;\Rightarrow\; m=\frac{eV}{2}\,\frac{2-\varepsilon}{2+\varepsilon}.$$

The current is proportional to $2m$. Each probe reads the mean of its incoming potentials, so $\mu_A=(eV/2-m)/2=-\mu_B$. Hence

$$\frac{R_4}{R_0}=\frac{eV/2-m}{2m}=\frac{\varepsilon}{2-\varepsilon},\qquad
\frac{R_2}{R_0}=\frac{eV}{2m}=\frac{2+\varepsilon}{2-\varepsilon}.$$

At $\varepsilon=1$ the probes have become contacts: $R_4=R_0$ and $R_2=3R_0$.

## If the channel reflects

Place a barrier of transmission $T$ between the probes. On its left, right movers have potential $\mu_1$ and left movers $(1-T)\mu_1+T\mu_2$. Probes whose couplings average over the interference fringes read

$$\mu_A=\mu_1-\frac{T\,eV}{2},\qquad \mu_B=\mu_2+\frac{T\,eV}{2}.$$

With $I=TV/R_0$,

$$R_4=R_0\frac{1-T}{T},\qquad R_2=\frac{R_0}{T},\qquad R_2-R_4=R_0 .$$

The four-terminal measurement isolates the barrier. The remaining $R_0$ is the contact part.

Point probes see the fringes. On the left, the density of electrons from the left is proportional to $1+R+2\sqrt R\cos\varphi$, with $R=1-T$ and $\varphi$ the local fringe phase, against $T$ for those from the right. The reading, as a fraction of the bias, ranges from $(1-\sqrt R)/2$ to $(1+\sqrt R)/2$. The same range applies on the other side, so $R_4$ can lie anywhere within $\pm R_0\sqrt R/T$, negative values included, as long as thermal averaging does not wash out the fringes at the probes. The range closes at $R=0$, but only as $\sqrt R$.

## Numbers for a GaAs wire

Take rough values for a strongly confined GaAs quantum wire: effective mass $0.067\,m_e$, 100 electrons per µm, subband spacing 20 meV, temperature 4.2 K and bias 0.10 mV. With both spins, $k_F=\pi n/2=0.157\ \mathrm{nm^{-1}}$. The Fermi energy is 14.0 meV above the subband bottom and 6.0 meV below the next subband, while $k_BT=0.36$ meV. One subband conducts, and

$$R_0=12.906\ \mathrm{k\Omega},\qquad I=\frac{0.10\ \mathrm{mV}}{12.906\ \mathrm{k\Omega}}=7.75\ \mathrm{nA}.$$

Each contact accounts for 6.45 kΩ and receives 0.387 pW of the 0.775 pW total.

At a single energy, meaning vanishing temperature and bias, point probes with $g=0.01$ placed 1000 nm apart give $R_4=0$, because $kd$ is a multiple of $\pi$. At 1010 nm, $\sin^2(kd)=1$ and the full four-lead calculation gives 128 Ω, against $0.01R_0=129$ Ω from the first-order formula. At this spacing, $g=0.001$ lowers it to 12.9 Ω. At 0.1 K the two spacings still give 1 Ω and 127 Ω for $g=0.01$. At 4.2 K the thermal length $\hbar v/(2\pi k_BT)$ is only 79 nm, so $\sin^2(kd)$ averages to $1/2$. Both spacings then give about $gR_0/2\approx65$ Ω, and $g=0.001$ gives 6.5 Ω. The two-terminal value with $g=0.01$ is 13.04 kΩ.

Probe position matters too. In a two-dimensional model, the same channel widens smoothly into contacts 216 nm wide with 14 modes. Weak probes that average over the width and, in the contacts, also over a stretch of length read 0.974 of the bias in the left contact, 0.500 at two places in the channel, and 0.026 in the right contact. Probes in the contacts thus give 12.2 kΩ, although this too is a four-terminal measurement. With 96 nm contacts and 6 modes they give 11.3 kΩ. These values come from a 4 nm mesh and include its discretization error. The missing part tends to shrink as the contacts widen, since the few electrons that crossed the channel are diluted among many that did not.

## Beside real wires

Real wires do not transmit perfectly. Suppose the backscattering length is $l=10$ µm, a rough value for a very clean wire, and the probes are $L=1$ µm apart. For incoherent scattering, both mover potentials fall at the rate $(\mu_r-\mu_l)/l$, while current conservation keeps $\mu_r-\mu_l=eIR_0$ fixed. Thus $R_4=R_0L/l\approx1.29$ kΩ, twenty times the 65 Ω that point probes with $g=0.01$ produce at 4.2 K. If one coherent scatterer caused the same reflection, then $T=1/1.1=0.909$, and at zero temperature point probes could read anywhere within $\pm R_0\sqrt{0.091}/0.909\approx\pm4.3$ kΩ, if their spacing is free to vary over one 20 nm fringe. A fixed spacing ties the two fringe phases together: at exactly 1000 nm a point-like scatterer gives only $-0.3$ to $2.4$ kΩ. At 4.2 K the fringes survive only close to the scatterer. The range narrows to about $-1.5$ to $2.8$ kΩ, and to about 1.19 to 1.39 kΩ for a point-like scatterer within 100 nm of the midpoint.

The 20 meV spacing is large. With a spacing of a few meV, keeping to one subband requires a lower electron density: below 60 per µm at 5 meV and below 46 per µm at 3 meV. At about 3 meV or less it also requires a temperature below 4.2 K. Even with 20 meV, at 77 K and fixed chemical potential, thermal smearing brings the two-terminal value to 10.7 kΩ: higher subbands begin to conduct, which outweighs the partial emptying of the lowest one. At a fixed density of 100 per µm the value is 11.7 kΩ instead, and neither figure includes phonon scattering. Reflecting contacts and series resistance in the leads raise the two-terminal reading above $R_0$. A reflecting contact also puts fringes into the channel, so point probes on a clean section no longer agree. With 1% reflection at one contact, $R_4$ can reach $\pm1.3$ kΩ at zero temperature, and at 4.2 K about $\pm0.24$ kΩ when the nearer probe is 200 nm from that contact and $\pm13$ Ω at 500 nm. Contact reflection, series resistance and electron interactions are left out of the other figures. The numerical output follows.

## Computed results

```
R0 = h/2e^2: 12906.404 ohm = 12.9064 kohm
half of R0, one contact: 6.4532 kohm
effective mass: 0.067 m_e; density: 100 per um
Fermi wave number: 0.1571 1/nm; wavelength: 40.0 nm
Fermi energy above subband bottom: 14.03 meV
subband spacing: 20.0 meV
gap to next subband: 5.97 meV
temperature: 4.2 K; kT: 0.362 meV
bias: 0.10 mV; current by k integral: 7.748 nA
two-terminal R by k integral: 12.9064 kohm
total heat: 0.7748 pW
heat in left, right reservoir: 0.3874, 0.3874 pW
weak-probe reading, perfect wire: 0.5000 of bias
spread of that reading along wire: 4.8e-15 of bias
reading of phased (directional) probe: 0.0000 of bias
probe coupling g in example: 0.01
probes 1000 nm apart: R4 = 0.00 ohm, R2 = 13.0355 kohm
probes 1010 nm apart: R4 = 128.43 ohm, R2 = 13.0355 kohm
R4 averaged over ten spacings: 64.37 ohm
largest-R4 spacing, g = 0.1: R4 = 1237.57 ohm
largest-R4 spacing, g = 0.01: R4 = 128.43 ohm
largest-R4 spacing, g = 0.001: R4 = 12.90 ohm
fully absorbing probes: R4 = 12.906 kohm, R2 = 38.719 kohm
barrier transmission: 0.5000
barrier R2: 25.813 kohm
barrier R4, fringe-averaged: 12.906 kohm
barrier R4, point probes: -16.98 to 18.21 kohm
contact width 96 nm: 6 modes, transmission 1.00000
  readings, left contact to right: 0.9395 0.5000 0.5000 0.0605 of bias
  R4 with probes in contacts: 11.344 kohm
contact width 216 nm: 14 modes, transmission 1.00000
  readings, left contact to right: 0.9741 0.5000 0.5000 0.0259 of bias
  R4 with probes in contacts: 12.238 kohm
backscattering length: 10 um; probe spacing: 1 um
R4 from residual backscattering: 1.292 kohm
two-terminal R with thermal subbands at 4.2 K: 12.9064 kohm
two-terminal R with thermal subbands at 77.0 K: 10.7370 kohm
```
